# Infrared-Allowed Vibrations of the Octahedral H8Si8O12 Cage: verification in Python

```python
"""Infrared-allowed fundamentals of the idealized H8Si8O12 cage.

Result under test: in point group Oh the cage has six triply degenerate
vibrational levels of species T1u, and only these have a dipole derivative.
An oxygen distortion to Th raises the number of allowed levels to ten.

Symbols: h, a, b are coordinates of H, Si, O (angstrom); R is a 3x3
symmetry operation; N_R counts atoms left in place by R; f is the oscillator
strength of a level. The dynamics uses springs k (eV/angstrom^2), masses (u)
and fixed point charges (e), all round model parameters.
"""
from itertools import combinations, permutations, product
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

BOHR = sc.physical_constants["Bohr radius"][0] / sc.angstrom
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
U_TO_ME = sc.atomic_mass / sc.electron_mass
EV_TO_CM = sc.e / (sc.h * sc.c * 100)

# Geometry and model parameters
h, a, b, shift = 2.35, 1.50, 1.90, 0.10
corners = np.array(list(product((1, -1), repeat=3)), float)
edges = np.array([v for v in product((-1, 0, 1), repeat=3)
                  if np.abs(v).sum() == 2], float)
ideal = np.vstack([h * corners, a * corners, b * edges])
element = ["H"] * 8 + ["Si"] * 8 + ["O"] * 12
orbits = {"H": slice(0, 8), "Si": slice(8, 16), "O": slice(16, 28)}
mass_u = {"H": 1.0, "Si": 28.0, "O": 16.0}
charge_e = {"H": -0.2, "Si": 1.4, "O": -0.8}
mass = np.array([mass_u[s] for s in element]) * U_TO_ME
charge = np.array([charge_e[s] for s in element])
n_atoms = len(element)
assert abs(charge.sum()) < 1e-12

# Pair type: (elements, largest distance in the ideal cage, spring constant)
spring_types = {
    "Si-H bond": ({"Si", "H"}, 1.7, 17.0),
    "Si-O bond": ({"Si", "O"}, 1.7, 30.0),
    "O-O at one Si": ({"O"}, 2.75, 4.0),
    "H-O at one Si": ({"H", "O"}, 2.5, 2.0),
}
other_spring = 0.2
pairs = list(combinations(range(n_atoms), 2))
spring = np.full(len(pairs), other_spring)
type_count = dict.fromkeys(spring_types, 0)
for p, (i, j) in enumerate(pairs):
    distance = np.linalg.norm(ideal[i] - ideal[j])
    for name, (kinds, cutoff, constant) in spring_types.items():
        if {element[i], element[j]} == kinds and distance < cutoff:
            spring[p] = constant
            type_count[name] += 1
assert list(type_count.values()) == [8, 24, 24, 24]
first, second = np.array(pairs).T


def pair_lengths(positions):
    return np.linalg.norm(positions[first] - positions[second], axis=1)


def hessian(positions):
    """Second derivatives of the spring energy at the rest geometry."""
    matrix = np.zeros((3 * n_atoms, 3 * n_atoms))
    for (i, j), constant in zip(pairs, spring):
        n = positions[i] - positions[j]
        n = n / np.linalg.norm(n)
        block = constant * np.outer(n, n)
        si, sj = slice(3*i, 3*i + 3), slice(3*j, 3*j + 3)
        matrix[si, si] += block
        matrix[sj, sj] += block
        matrix[si, sj] -= block
        matrix[sj, si] -= block
    return matrix


# The Hessian against finite displacements of the full spring energy
rng = np.random.default_rng(4)
move = rng.normal(size=(n_atoms, 3))
step = 1e-3
rest = pair_lengths(ideal)
energy_sum = sum(0.5 * np.sum(spring * (pair_lengths(ideal + s * step * move)
                                        - rest)**2) for s in (1, -1))
quadratic = move.ravel() @ hessian(ideal) @ move.ravel()
assert abs(energy_sum / step**2 / quadratic - 1) < 1e-4

root_mass = np.repeat(np.sqrt(mass), 3)
dipole_map = np.kron(charge / np.sqrt(mass), np.eye(3))


def dynamical_matrix(positions):
    return (hessian(positions) * BOHR**2 / HARTREE
            / np.outer(root_mass, root_mass))


def vibrational_levels(positions):
    """List of (energy in eV, eigenvectors, oscillator strength)."""
    squares, vectors = np.linalg.eigh(dynamical_matrix(positions))
    assert np.max(np.abs(squares[:6])) < 1e-9 * squares[-1]
    assert squares[6] > 1e-6 * squares[-1]
    energies = np.sqrt(squares[6:]) * HARTREE
    vectors = vectors[:, 6:]
    cuts = np.where(np.diff(energies) > 1e-8)[0] + 1
    result = []
    for members in np.split(np.arange(len(energies)), cuts):
        v = vectors[:, members]
        result.append((energies[members].mean(), v,
                       np.sum((dipole_map @ v)**2) / 3))
    return result


# The 48 operations of Oh and their action on all atomic displacements
operations, atom_maps, actions, parity = [], [], [], []
for order in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        R = np.zeros((3, 3))
        R[np.arange(3), order] = signs
        image = ideal @ R.T
        P = (np.linalg.norm(ideal[:, None] - image[None], axis=2)
             < 1e-8).astype(float)
        assert np.all(P.sum(axis=0) == 1) and np.all(P.sum(axis=1) == 1)
        operations.append(R)
        atom_maps.append(P)
        actions.append(np.kron(P, R))
        parity.append(round(np.linalg.det(np.abs(R))))
parity = np.array(parity)
trace = np.array([np.trace(R) for R in operations])
det = np.array([round(np.linalg.det(R)) for R in operations])
axes_fixed = np.array([np.trace(np.abs(R)) for R in operations])
one = np.ones(48)
irreps = {"A1g": one, "A2g": parity, "Eg": axes_fixed - 1,
          "T1g": det * trace, "T2g": parity * det * trace,
          "A1u": det, "A2u": parity * det, "Eu": det * (axes_fixed - 1),
          "T1u": trace, "T2u": parity * trace}
table = np.array(list(irreps.values()), float)
assert np.allclose(table @ table.T / 48, np.eye(10))

# Character count
unmoved = np.array([np.trace(P) for P in atom_maps])
total_character = unmoved * trace
assert np.allclose(total_character, [np.trace(D) for D in actions])
vibration_character = total_character - trace - det * trace
multiplicity = {name: round(float(np.mean(chi * vibration_character)))
                for name, chi in irreps.items()}

# Site-symmetry count for each set of equivalent atoms
site_count, site_order = {}, {}
for name, part in orbits.items():
    atom = part.start
    keeps = np.array([P[atom, atom] == 1 for P in atom_maps])
    site_order[name] = int(keeps.sum())
    site_count[name] = round(float(np.mean(trace[keeps]**2)))
    orbit_fixed = np.array([np.trace(P[part, part]) for P in atom_maps])
    assert abs(np.mean(orbit_fixed * trace**2) - site_count[name]) < 1e-12
assert sum(site_count.values()) - 1 == multiplicity["T1u"] == 6

# Species of each level found from its computed eigenvectors
levels = vibrational_levels(ideal)
found = dict.fromkeys(irreps, 0)
labels = []
for energy, v, f in levels:
    character = np.array([np.sum(v * (D @ v)) for D in actions])
    weights = table @ character / 48
    assert abs(weights.max() - 1) < 1e-6
    assert abs(np.sum(np.abs(weights)) - 1) < 1e-6
    label = list(irreps)[int(np.argmax(weights))]
    labels.append(label)
    found[label] += 1
assert found == multiplicity
mode_count = sum(v.shape[1] for _, v, _ in levels)
assert mode_count == 3 * n_atoms - 6

# Infrared activity from the point-charge dipole
strengths = np.array([f for _, _, f in levels])
total_strength = strengths.sum()
active = strengths > 1e-12 * total_strength
assert np.array_equal(active, np.array(labels) == "T1u")
assert active.sum() == 6
assert all(levels[i][1].shape[1] == 3 for i in np.where(active)[0])
assert abs(total_strength / np.sum(charge**2 / mass) - 1) < 1e-9

# Seven explicit T1u patterns for a common vector along z
patterns = np.zeros((n_atoms, 3, 7))
z = np.array([0.0, 0.0, 1.0])
for i, corner in enumerate(corners):
    n = corner / np.sqrt(3)
    along = n * n[2]
    for offset, column in ((0, 0), (8, 2)):
        patterns[i + offset, :, column] = along
        patterns[i + offset, :, column + 1] = z - along
for i, edge in enumerate(edges):
    radial = edge / np.sqrt(2)
    edge_axis = (edge == 0).astype(float)
    tangent = np.cross(edge_axis, radial)
    for column, n in enumerate((edge_axis, radial, tangent), start=4):
        patterns[16 + i, :, column] = n * n[2]
patterns = patterns.reshape(3 * n_atoms, 7)
norm_squared = np.array([8, 16, 8, 16, 12, 12, 12]) / 3
assert np.allclose(patterns.T @ patterns, np.diag(norm_squared))
basis = patterns / np.sqrt(norm_squared)
D_full = dynamical_matrix(ideal)
block = basis.T @ D_full @ basis
assert np.allclose(D_full @ basis, basis @ block, rtol=0,
                   atol=1e-12 * np.abs(D_full).max())
block_squares, coefficients = np.linalg.eigh(block)
assert abs(block_squares[0]) < 1e-9 * block_squares[-1]
block_energies = np.sqrt(block_squares[1:]) * HARTREE
coefficients = coefficients[:, 1:]
pattern_atoms = [0, 0, 8, 8, 16, 16, 16]
d = (charge[pattern_atoms] * np.sqrt(norm_squared)
     / np.sqrt(mass[pattern_atoms]))
block_strengths = (d @ coefficients)**2
full_energies = np.array([levels[i][0] for i in np.where(active)[0]])
assert np.allclose(block_energies, full_energies, rtol=1e-9)
assert np.allclose(block_strengths, strengths[active], rtol=1e-6,
                   atol=1e-12 * total_strength)

# Oscillator transition moment by diagonalization on a grid
omega = block_energies[0] / HARTREE
grid = np.linspace(-8, 8, 1201) / np.sqrt(omega)
dx = grid[1] - grid[0]
e_grid, psi = eigh_tridiagonal(1 / dx**2 + 0.5 * omega**2 * grid**2,
                               np.full(len(grid) - 1, -0.5 / dx**2),
                               select="i", select_range=(0, 1))
moment = abs(np.sum(psi[:, 0] * grid * psi[:, 1]))
assert abs(moment * np.sqrt(2 * omega) - 1) < 1e-4
assert abs(2 * (e_grid[1] - e_grid[0]) * moment**2 - 1) < 1e-4

# Tangential oxygen distortion: Oh is lowered to Th
distorted = ideal.copy()
for i, edge in enumerate(edges):
    k = int(np.where(edge == 0)[0][0])
    distorted[16 + i, (k + 1) % 3] = edge[(k + 1) % 3] * (b + shift)
    distorted[16 + i, (k + 2) % 3] = edge[(k + 2) % 3] * (b - shift)
kept = sum(np.allclose(P @ distorted @ R.T, distorted)
           for P, R in zip(atom_maps, operations))
assert kept == 24
th_levels = vibrational_levels(distorted)
th_active = [(e, f) for e, v, f in th_levels
             if f > 1e-12 * total_strength]
assert all(v.shape[1] == 3 for _, v, f in th_levels
           if f > 1e-12 * total_strength)
assert len(th_active) == multiplicity["T1u"] + multiplicity["T2u"]

# Printed results
print(f"coordinates h, a, b: {h:.2f}, {a:.2f}, {b:.2f} angstrom")
si_h = np.linalg.norm(ideal[0] - ideal[8])
to_o = ideal[8:16] - ideal[16]
near = to_o[np.argsort(np.linalg.norm(to_o, axis=1))[:2]]
si_o = np.linalg.norm(near[0])
angle = np.degrees(np.arccos(near[0] @ near[1] / si_o**2))
print(f"Si-H, Si-O lengths: {si_h:.3f}, {si_o:.3f} angstrom")
print(f"Si-O-Si angle: {angle:.1f} degrees")
for s in orbits:
    print(f"{s}: mass {mass_u[s]:.0f} u, charge {charge_e[s]:+.1f} e, "
          f"site order {site_order[s]}, T1u copies {site_count[s]}")
for name, (_, _, constant) in spring_types.items():
    print(f"spring {name}: {constant:.1f} eV/angstrom^2, "
          f"{type_count[name]} pairs")
print(f"spring, every other pair: {other_spring:.1f} eV/angstrom^2, "
      f"{len(pairs) - sum(type_count.values())} pairs")
class_names = {(1, 3, 1): "E", (1, 0, 1): "C3", (1, -1, -1): "C2'",
               (1, 1, -1): "C4", (1, -1, 1): "C2", (-1, -3, 1): "i",
               (-1, -1, -1): "S4", (-1, 0, 1): "S6",
               (-1, 1, 1): "sigma_h", (-1, 1, -1): "sigma_d"}
print("class: size, N_R, tr R, total character, vibrational character")
for key, name in class_names.items():
    chosen = (det == key[0]) & (trace == key[1]) & (parity == key[2])
    k = int(np.where(chosen)[0][0])
    assert np.all(unmoved[chosen] == unmoved[k])
    print(f"{name}: {chosen.sum()}, {unmoved[k]:.0f}, {trace[k]:.0f}, "
          f"{total_character[k]:.0f}, {vibration_character[k]:.0f}")
print("vibrational multiplicities:",
      ", ".join(f"{n} {m}" for n, m in multiplicity.items()))
print(f"vibrational modes: {mode_count}; distinct levels: {len(levels)}")
print(f"triply degenerate levels: "
      f"{sum(v.shape[1] == 3 for _, v, _ in levels)}; "
      f"infrared-active: {active.sum()}")
print("T1u level: energy, wavenumber, f, shares of H / Si / O in motion")
for k in range(6):
    c2 = coefficients[:, k]**2
    print(f"{k + 1}: {block_energies[k]:.5f} eV, "
          f"{block_energies[k] * EV_TO_CM:.1f} cm^-1, "
          f"{block_strengths[k]:.3e}, "
          f"{c2[:2].sum():.3f} / {c2[2:4].sum():.3f} / {c2[4:].sum():.3f}")
print(f"sum of f over levels: {total_strength:.4e}")
print(f"sum of q^2/m over atoms: {np.sum(charge**2 / mass):.4e}")
print(f"largest f outside T1u (rounding error): "
      f"{strengths[~active].max():.1e}")
print(f"Th cage: oxygen shift {shift:.2f} angstrom in each of two "
      f"coordinates, {kept} operations kept")
print(f"Th cage: infrared-active triply degenerate levels: {len(th_active)}")
print(f"Th cage: smallest and largest active f: "
      f"{min(f for _, f in th_active):.2e}, "
      f"{max(f for _, f in th_active):.2e}")
print("every check passed")
```

Running it gives:

```
coordinates h, a, b: 2.35, 1.50, 1.90 angstrom
Si-H, Si-O lengths: 1.472, 1.603 angstrom
Si-O-Si angle: 138.7 degrees
H: mass 1 u, charge -0.2 e, site order 6, T1u copies 2
Si: mass 28 u, charge +1.4 e, site order 6, T1u copies 2
O: mass 16 u, charge -0.8 e, site order 4, T1u copies 3
spring Si-H bond: 17.0 eV/angstrom^2, 8 pairs
spring Si-O bond: 30.0 eV/angstrom^2, 24 pairs
spring O-O at one Si: 4.0 eV/angstrom^2, 24 pairs
spring H-O at one Si: 2.0 eV/angstrom^2, 24 pairs
spring, every other pair: 0.2 eV/angstrom^2, 298 pairs
class: size, N_R, tr R, total character, vibrational character
E: 1, 28, 3, 84, 78
C3: 8, 4, 0, 0, 0
C2': 6, 2, -1, -2, 0
C4: 6, 0, 1, 0, -2
C2: 3, 0, -1, -0, 2
i: 1, 0, -3, -0, 0
S4: 6, 0, -1, -0, 0
S6: 8, 0, 0, 0, 0
sigma_h: 3, 4, 1, 4, 4
sigma_d: 6, 10, 1, 10, 10
vibrational multiplicities: A1g 3, A2g 1, Eg 4, T1g 3, T2g 6, A1u 0, A2u 3, Eu 3, T1u 6, T2u 4
vibrational modes: 78; distinct levels: 33
triply degenerate levels: 19; infrared-active: 6
T1u level: energy, wavenumber, f, shares of H / Si / O in motion
1: 0.03722 eV, 300.2 cm^-1, 1.406e-04, 0.015 / 0.700 / 0.284
2: 0.04624 eV, 373.0 cm^-1, 6.218e-05, 0.001 / 0.162 / 0.836
3: 0.07810 eV, 629.9 cm^-1, 3.514e-05, 0.054 / 0.318 / 0.627
4: 0.08809 eV, 710.5 cm^-1, 2.414e-04, 0.917 / 0.060 / 0.023
5: 0.14595 eV, 1177.2 cm^-1, 1.958e-04, 0.013 / 0.211 / 0.776
6: 0.31703 eV, 2557.0 cm^-1, 7.096e-05, 0.980 / 0.019 / 0.001
sum of f over levels: 7.4607e-04
sum of q^2/m over atoms: 7.4607e-04
largest f outside T1u (rounding error): 5.6e-31
Th cage: oxygen shift 0.10 angstrom in each of two coordinates, 24 operations kept
Th cage: infrared-active triply degenerate levels: 10
Th cage: smallest and largest active f: 6.72e-08, 2.39e-04
every check passed
```
